# Why all-to-all Gaussian hopping gives Bethe-lattice DMFT without Néel order: a numerical check

```python
"""Result under test: the Hubbard model with all-to-all Gaussian hopping t_ij
(mean 0, variance t^2/N) has the bath Delta = t^2 * (site average of G).  This is
the paramagnetic Bethe-lattice equation, but it has no Neel solution, whereas
the Bethe lattice has Delta_A = t^2 G_B and does order.
Symbols: t hopping scale (energy unit), U repulsion, T temperature (k_B = 1),
h staggered field (energy -h*s_i*(n_up-n_dn), s_i = +1 on A, -1 on B),
m = <n_up-n_dn>, G local Green function, Delta hybridization function.
Half filling (mu = U/2) gives G_dn(iw) = -conj(G_up(iw)) in all states used.
opposite = share of the hopping weight that leads to the other sublattice:
1 for Bethe Neel, 1/2 for random staggered, 0 for a uniform state."""
import numpy as np
from scipy.optimize import least_squares, brentq
from scipy.sparse import lil_matrix, identity, diags
from scipy.sparse.linalg import spsolve

t = 1.0
rng = np.random.default_rng(12)


def random_hopping(n_sites, variance):
    upper = np.triu(rng.normal(size=(n_sites, n_sites)), 1)
    return (upper + upper.T) * np.sqrt(variance)


# ---------- noninteracting tests: random matrix and explicit tree ----------
omega, field = 1.5, 1.0
z = 1j * omega
semicircle = (z - 1j * np.sqrt(omega**2 + 4 * t**2)) / (2 * t**2)
g_bar = ga = gb = semicircle
for _ in range(300):
    g_bar = 0.5 * (1 / (z + field - t**2 * g_bar)
                   + 1 / (z - field - t**2 * g_bar))
    ga, gb = 1 / (z + field - t**2 * gb), 1 / (z - field - t**2 * ga)
random_A = 1 / (z + field - t**2 * g_bar)

print("Noninteracting test: omega = %.2f t, field h = %.2f t" % (omega, field))
off_rms, low_eig = {}, {}
for n in (300, 1200):
    hop = random_hopping(n, t**2 / n)
    s = np.where(np.arange(n) < n // 2, 1.0, -1.0)
    R = np.linalg.inv(z * np.eye(n) - hop + np.diag(field * s))
    g = np.diag(R)
    delta = z + field * s - 1 / g
    diagonal_part = (hop**2) @ g - np.sum(hop**2 * R**2, axis=1) / g
    off_rms[n] = np.sqrt(np.mean(abs(delta - diagonal_part)**2))
    if n == 300:   # remove a site explicitly and sum over its neighbours
        cavity = np.linalg.inv(z * np.eye(n - 1) - hop[1:, 1:]
                               + np.diag(field * s[1:]))
        assert abs(hop[0, 1:] @ cavity @ hop[0, 1:] - delta[0]) < 1e-9
    eig = np.linalg.eigvalsh(hop**2)
    low_eig[n] = eig[0]
    print("N = %d: rms off-diagonal cavity sum = %.4f t" % (n, off_rms[n]))
    print("N = %d: eigenvalues of t_ij^2: lowest %.4f, next-to-top %.4f, "
          "top %.4f t^2" % (n, eig[0], eig[-2], eig[-1]))
half = n // 2
GA, GB = g[:half].mean(), g[half:].mean()
DA, DB = delta[:half].mean(), delta[half:].mean()
share = (hop[:half, half:]**2).sum() / (hop[:half]**2).sum()
assert abs(GA - random_A) < 0.01 and abs(DA - DB) < 0.02
assert abs(DA - t**2 * g_bar) < 0.02
assert abs(share - 0.5) < 0.01
assert 1.5 < off_rms[300] / off_rms[1200] < 2.6
assert abs(low_eig[1200] * np.sqrt(1200) / (-2 * np.sqrt(2)) - 1) < 0.15
assert abs(eig[-1] - 1) < 0.03 and eig[-2] < 0.12
G0 = np.trace(np.linalg.inv(z * np.eye(n) - hop)) / n
assert abs(G0 - semicircle) < 0.01

K, depth = 3, 7
level = np.concatenate([np.full(K**d, d) for d in range(depth + 1)])
tree = lil_matrix((len(level), len(level)))
for child in range(1, len(level)):
    parent = (child - 1) // K
    tree[child, parent] = tree[parent, child] = t / np.sqrt(K)
source = np.zeros(len(level), complex)
source[0] = 1


def tree_root(h):
    matrix = z * identity(len(level)) - tree + diags(h * (-1.0)**level)
    return spsolve(matrix.tocsc(), source)[0]


tree_A, tree_0 = tree_root(field), tree_root(0.0)
assert abs(tree_A - ga) < 1e-3 and abs(tree_0 - semicircle) < 1e-3
assert abs(ga - random_A) > 0.03


def show(label, value):
    print("%s = %.4f %+.4fi" % (label, value.real, value.imag))


show("G at h=0, semicircle formula [1/t]", semicircle)
show("G at h=0, random matrix [1/t]", G0)
show("G at h=0, tree root [1/t]", tree_0)
show("G_A in field, random matrix [1/t]", GA)
show("G_A in field, averaged-bath formula [1/t]", random_A)
show("G_A in field, tree root [1/t]", tree_A)
show("G_A in field, Bethe formula [1/t]", ga)
show("Delta_A in field, random matrix [t]", DA)
show("Delta_B in field, random matrix [t]", DB)
print("Share of hopping weight A to B, random matrix = %.4f" % share)


# ---------- exact diagonalization in sectors of (N_up, N_dn) ----------
def make_fock(L):
    hops, occs, anns, previous = [], [], [], None
    for n in range(L + 1):
        states = [x for x in range(2**L) if bin(x).count("1") == n]
        index = {x: i for i, x in enumerate(states)}
        op = np.zeros((L, L, len(states), len(states)))
        for x in states:
            for b in range(L):
                if not x >> b & 1:
                    continue
                y = x ^ (1 << b)
                sign_b = bin(x & ((1 << b) - 1)).count("1")
                for a in range(L):
                    if not y >> a & 1:
                        sign = sign_b + bin(y & ((1 << a) - 1)).count("1")
                        op[a, b, index[y | 1 << a], index[x]] = (-1)**sign
        hops.append(op)
        occs.append(np.array([[x >> a & 1 for a in range(L)]
                              for x in states], float))
        ann = None
        if n:
            ann = np.zeros((len(previous), len(states)))
            for x in states:
                if x & 1:
                    ann[previous[x ^ 1], index[x]] = 1
        anns.append(ann)
        previous = index
    return hops, occs, anns


def many_body(h, fock):
    return [np.einsum("ab,abij->ij", h, op) for op in fock[0]]


def sector(up, dn, occ_u, occ_d, u_site):
    H = np.kron(up, np.eye(len(dn))) + np.kron(np.eye(len(up)), dn)
    H[np.diag_indices(len(H))] += ((occ_u * u_site) @ occ_d.T).ravel()
    return np.linalg.eigh(H)


def cluster_moment(hop, U, T, fock):
    """Site average of <(n_up-n_dn)^2> in one finite random cluster."""
    L = len(hop)
    mats, occ = many_body(hop - U / 2 * np.eye(L), fock), fock[1]
    Z = total = 0.0
    for nu in range(L + 1):
        for nd in range(nu + 1):
            E, V = sector(mats[nu], mats[nd], occ[nu], occ[nd], np.full(L, U))
            p = np.exp(-E / T) * (2 if nu > nd else 1)
            op = (nu + nd - 2 * occ[nu] @ occ[nd].T).ravel() / L
            Z += p.sum()
            total += op @ (V**2 @ p)
    return total / Z


imp_fock = make_fock(5)


def impurity(eps, V, U, T, h, iw):
    """Return G_up, m and <(n_up-n_dn)^2> of the impurity (site 0)."""
    mats = []
    for spin in (1, -1):
        one = np.diag(np.concatenate([[-U / 2 - spin * h], spin * eps]))
        one[0, 1:] = one[1:, 0] = V
        mats.append(many_body(one, imp_fock))
    occ, ann = imp_fock[1], imp_fock[2]
    u_site = np.array([U, 0, 0, 0, 0.0])
    sol = {(a, b): sector(mats[0][a], mats[1][b], occ[a], occ[b], u_site)
           for a in range(6) for b in range(6)}
    e0 = min(E[0] for E, _ in sol.values())
    prob = {k: np.exp(-(E - e0) / T) for k, (E, _) in sol.items()}
    Z = sum(p.sum() for p in prob.values())
    m = m2 = 0.0
    poles, weights = [], []
    for (a, b), (E, vec) in sol.items():
        p = prob[a, b] / Z
        diff = (occ[a][:, :1] - occ[b][:, 0][None, :]).ravel()
        density = vec**2 @ p
        m += diff @ density
        m2 += diff**2 @ density
        if a:
            El, left = sol[a - 1, b]
            moved = np.tensordot(ann[a], vec.reshape(len(occ[a]), -1, len(E)),
                                 (1, 0)).reshape(-1, len(E))
            w = (left.T @ moved)**2 * (prob[a - 1, b][:, None] / Z + p)
            keep = w > 1e-11
            poles.append((E[None, :] - El[:, None])[keep])
            weights.append(w[keep])
    poles, weights = np.concatenate(poles), np.concatenate(weights)
    assert abs(weights.sum() - 1) < 1e-5
    return (1 / (iw[:, None] - poles)) @ weights, m, m2


def fit_bath(delta, iw):
    def residual(x):
        r = (1 / (iw[:, None] - x[:4])) @ x[4:]**2 - delta
        return np.concatenate([r.real, r.imag])

    def jacobian(x):
        q = 1 / (iw[:, None] - x[:4])
        J = np.hstack([x[4:]**2 * q**2, 2 * x[4:] * q])
        return np.vstack([J.real, J.imag])
    start = np.array([-4, -2, 2, 4, 0.5, 0.5, 0.5, 0.5])
    x = least_squares(residual, start, jac=jacobian, method="lm",
                      max_nfev=200).x
    return x[:4], x[4:], abs(residual(x)).max()


def dmft(U, T, opposite, h=0.0, mix=1.0, steps=40):
    iw = 1j * np.pi * T * (2 * np.arange(60) + 1)
    delta = t**2 / (iw - U / 2)        # strongly polarized seed
    history = []
    for _ in range(steps):
        eps, V, error = fit_bath(delta, iw)
        G, m, m2 = impurity(eps, V, U, T, h, iw)
        history.append(m)
        new = t**2 * ((1 - opposite) * G - opposite * G.conj())
        change = abs(new - delta).max()
        if change < 1e-5:
            break
        delta = (1 - mix) * delta + mix * new
    return dict(G=G, m=m, m2=m2, eps=eps, V=V, iw=iw, error=error,
                change=change, history=history)


# ---------- interacting clusters against the self-consistent equation ------
U_c, T_c = 4.0, 1.5
finite = {}
for n, samples in ((3, 300), (4, 250), (5, 180)):
    fock, var = make_fock(n), t**2 / (n - 1)
    bonds, y, controls = n * (n - 1) // 2, [], []
    for _ in range(samples):
        hop = random_hopping(n, var)
        y.append(cluster_moment(hop, U_c, T_c, fock))
        sq = hop**2 / var
        x1 = sq.sum() / (2 * bonds) - 1
        rows = np.mean(sq.sum(axis=1)**2) - ((n - 1)**2 + 2 * (n - 1))
        # all controls have exactly zero Gaussian mean
        controls.append([1, x1, x1**2 - 2 / bonds,
                         (sq**2).sum() / (2 * bonds) - 3, rows])
    finite[n] = np.linalg.lstsq(np.array(controls), np.array(y),
                                rcond=None)[0][0]
extrapolated = 4 * finite[5] - 3 * finite[4]   # linear in 1/(N-1)
hot = dmft(U_c, T_c, 0.5)
boltz = np.exp(U_c / (2 * T_c))
atomic = boltz / (1 + boltz)
shift = hot["m2"] - atomic
print("Cluster test: U = %.2f t, T = %.2f t" % (U_c, T_c))
for n in finite:
    print("<(n_up-n_dn)^2>, random cluster N = %d: %.5f" % (n, finite[n]))
print("<(n_up-n_dn)^2>, extrapolated to infinite N: %.5f" % extrapolated)
print("<(n_up-n_dn)^2>, DMFT: %.5f; isolated atom: %.5f" % (hot["m2"], atomic))
assert hot["change"] < 1e-5
assert abs(extrapolated - hot["m2"]) < 0.08 * abs(shift)
assert abs(finite[5] - hot["m2"]) < abs(finite[3] - hot["m2"])

# ---------- worked example: order on the Bethe lattice, none in the other --
U, T, h = 6.0, 0.1, 0.005
neel = dmft(U, T, 1.0)
stag = dmft(U, T, 0.5)
unif = dmft(U, T, 0.0, mix=0.5)
cycle = dmft(U, T, 0.0, steps=18)
driven = dmft(U, T, 0.5, h=h)
frozen_m = impurity(stag["eps"], stag["V"], U, T, h, stag["iw"])[1]
spin_m = brentq(lambda x: np.tanh(t**2 * x / (U * T)) - x, 0.1, 1.0)
print("Worked example: U = %.2f t, T = %.2f t" % (U, T))
print("Bethe Neel moment m = %.4f" % neel["m"])
print("Spin mean-field estimate of Neel moment = %.4f" % spin_m)
print("Random model, staggered moment |m| = %.1e" % abs(stag["m"]))
print("Random model, uniform moment |m| = %.1e" % abs(unif["m"]))
print("Undamped uniform iteration, last two m = %.4f, %.4f"
      % tuple(cycle["history"][-2:]))
print("<(n_up-n_dn)^2>: paramagnet %.4f, Neel %.4f" % (stag["m2"], neel["m2"]))
print("Im G at lowest frequency, paramagnet = %.4f 1/t" % stag["G"][0].imag)
print("Lowest Matsubara frequency = %.4f t" % stag["iw"][0].imag)
print("Staggered field h = %.4f t" % h)
print("Random model, m in field, self-consistent = %.5f" % driven["m"])
print("Random model, m in field, frozen bath = %.5f" % frozen_m)
print("Free spin, m in field = %.5f" % np.tanh(h / T))
print("Largest bath-fit error = %.1e t"
      % max(r["error"] for r in (neel, stag, unif, driven, hot)))
for run in (neel, stag, unif, driven):
    assert run["change"] < 1e-5 and run["error"] < 0.01
assert neel["m"] > 0.5
assert abs(stag["m"]) < 1e-4 and abs(unif["m"]) < 1e-3
assert abs(unif["G"] - stag["G"]).max() < 1e-3
last, before = cycle["history"][-1], cycle["history"][-2]
assert last * before < 0 and abs(last + before) < 0.01
assert abs(abs(last) - neel["m"]) < 0.01
assert abs(driven["m"] / frozen_m - 1) < 0.01
print("OK")
```

Running it gives:

```
Noninteracting test: omega = 1.50 t, field h = 1.00 t
N = 300: rms off-diagonal cavity sum = 0.0201 t
N = 300: eigenvalues of t_ij^2: lowest -0.1628, next-to-top 0.1585, top 1.0037 t^2
N = 1200: rms off-diagonal cavity sum = 0.0099 t
N = 1200: eigenvalues of t_ij^2: lowest -0.0829, next-to-top 0.0804, top 1.0019 t^2
G at h=0, semicircle formula [1/t] = 0.0000 -0.5000i
G at h=0, random matrix [1/t] = -0.0002 -0.5000i
G at h=0, tree root [1/t] = 0.0000 -0.5000i
G_A in field, random matrix [1/t] = 0.2152 -0.4108i
G_A in field, averaged-bath formula [1/t] = 0.2150 -0.4108i
G_A in field, tree root [1/t] = 0.2468 -0.3702i
G_A in field, Bethe formula [1/t] = 0.2468 -0.3702i
Delta_A in field, random matrix [t] = -0.0007 -0.4102i
Delta_B in field, random matrix [t] = 0.0011 -0.4117i
Share of hopping weight A to B, random matrix = 0.5029
Cluster test: U = 4.00 t, T = 1.50 t
<(n_up-n_dn)^2>, random cluster N = 3: 0.76526
<(n_up-n_dn)^2>, random cluster N = 4: 0.76470
<(n_up-n_dn)^2>, random cluster N = 5: 0.76442
<(n_up-n_dn)^2>, extrapolated to infinite N: 0.76356
<(n_up-n_dn)^2>, DMFT: 0.76355; isolated atom: 0.79139
Worked example: U = 6.00 t, T = 0.10 t
Bethe Neel moment m = 0.8368
Spin mean-field estimate of Neel moment = 0.9073
Random model, staggered moment |m| = 4.4e-14
Random model, uniform moment |m| = 9.0e-10
Undamped uniform iteration, last two m = 0.8368, -0.8368
<(n_up-n_dn)^2>: paramagnet 0.9691, Neel 0.9499
Im G at lowest frequency, paramagnet = -0.0543 1/t
Lowest Matsubara frequency = 0.3142 t
Staggered field h = 0.0050 t
Random model, m in field, self-consistent = 0.04677
Random model, m in field, frozen bath = 0.04677
Free spin, m in field = 0.04996
Largest bath-fit error = 4.6e-04 t
OK
```
